Maxwell-Wagner Relaxation in a Leaky Two-Layer Gate Dielectric, part 2

A gate dielectric consists of two leaky films. Layer 1 (gate side) and layer 2 (semiconductor side) have thicknesses d_i, permittivities ε_i (each including the factor ε0) and ohmic conductivities σ_i. The x axis and positive fields point from gate to semiconductor. The field E_i is uniform in each layer, ρ is the charge density inside a layer, and q is the interface charge per area, initially zero. At t = 0 a voltage V > 0 is applied across the dielectric and then held; 0+ denotes a time after the charging pulse but before leakage has had an effect. The abbreviations are

D = ε1d2 + ε2d1,  S = σ1d2 + σ2d1,  K = ε2σ1 − ε1σ2.

At the interface,

q = ε2E2 − ε1E1,

dq/dt = σ1E1 − σ2E2.

The solution is

E1 = (ε2V − q d2)/D,  E2 = (ε1V + q d1)/D,

q = q∞[1 − exp(−t/τ)],  q∞ = VK/S,  τ = D/S.

The fields start at E1(0+) = ε2V/D and E2(0+) = ε1V/D. They end at E1(∞) = σ2V/S and E2(∞) = σ1V/S.

If the interface starts with a charge q0, then

q(t) = q∞ + (q0 − q∞) exp(−t/τ).

The own relaxation time of layer i is ε_i/σ_i. Layer 2 gains field when its own relaxation time is the longer one, and τ is a weighted mean of the two:

τ = (σ1d2/S)(ε1/σ1) + (σ2d1/S)(ε2/σ2).

Part (g) also gave the limit σ2 → 0:

τ → D/(σ1d2),  E2(∞) → V/d2,  E1(∞) → 0.

The example in (i) has 40 nm of Al2O3 (relative permittivity 9.0, conductivity 1.0 × 10⁻¹⁴ S/cm) as layer 1 and 20 nm of SiO2 (3.9, 1.0 × 10⁻¹⁷ S/cm) as layer 2, with 2.0 V across the dielectric at 448 K.

### (h) What current flows in the external circuit after the charging pulse?

**Solution.** The external current density J is the sum of conduction and displacement currents in either layer. The two layers give the same sum, because dq/dt = σ1E1 − σ2E2 is also d(ε2E2 − ε1E1)/dt. Take layer 1:

J = σ1E1 + ε1 dE1/dt.

From E1 = (ε2V − q d2)/D, the field exceeds its final value by

E1 − E1(∞) = (q∞ − q)d2/D = [VKd2/(DS)] exp(−t/τ).

Its time derivative is −1/τ = −S/D times this expression. Therefore

J = σ1E1(∞) + (σ1 − ε1S/D)[VKd2/(DS)] exp(−t/τ).

The bracket with σ1 is (σ1D − ε1S)/D, and

σ1D − ε1S = σ1ε1d2 + σ1ε2d1 − ε1σ1d2 − ε1σ2d1 = d1K.

With σ1E1(∞) = Vσ1σ2/S, the result is

J = Vσ1σ2/S + [Vd1d2K²/(D²S)] exp(−t/τ).

The first term is the steady leakage. The second contains K² and cannot be negative, so for an interface that starts uncharged the current falls towards its final value whichever layer gains field. If the interface starts with a charge q0, the same steps give the prefactor d1d2K(q∞ − q0)/D², which can be negative, for example when the voltage is lowered after a long hold. Unless this prefactor vanishes, a leakage reading taken before several τ have passed includes charge still on its way to or from the interface.

### (i) Evaluate the result for an Al2O3/SiO2 stack on silicon carbide.

Layer 1 is 40 nm of Al2O3 with relative permittivity 9.0 and conductivity 1.0 × 10⁻¹⁴ S/cm. Layer 2 is 20 nm of SiO2 with 3.9 and 1.0 × 10⁻¹⁷ S/cm. These material values are rough; the extra digits below only allow the arithmetic to be checked and do not describe the accuracy for a real film. The stack lies on n-type 4H-SiC at 448 K, with 2.0 V across the dielectric.

**Solution.** The factor ε0 cancels in the initial fields. With lengths in nm,

E2(0+) = 9.0 × 2.0/(9.0 × 20 + 3.9 × 40) = 18/336 = 0.0536 V/nm = 0.536 MV/cm,

E1(0+) = 3.9 × 2.0/336 = 0.0232 V/nm = 0.232 MV/cm.

For the final fields, measure conductivity in units of 10⁻¹⁷ S/cm, so that σ1 = 1000 and σ2 = 1. Then S = 1000 × 20 + 1 × 40 = 20040, and

E2(∞) = 1000 × 2.0/20040 = 0.0998 V/nm = 0.998 MV/cm,

E1(∞) = 1 × 2.0/20040 V/nm = 0.0010 MV/cm.

The ratio E2/E1 goes from 2.3 to 1000, and the SiO2 field grows by a factor of 1.86. The voltage on the SiO2 rises from 1.07 V to 1.996 V.

The own relaxation times are 79.7 s for Al2O3 and 34531 s for SiO2. Their weights in τ are 20000/20040 = 0.998 and 40/20040 = 0.0020, so

τ = 0.998 × 79.7 s + 0.0020 × 34531 s ≈ 149 s.

Without rounding the weights it is 148.5 s, or 2.5 min. The slow layer has a small weight but contributes nearly half of τ. Ninety per cent of the change takes τ ln 10 = 342 s. After 100 s the SiO2 field is 0.762 MV/cm, and after 1000 s it is 0.9975 MV/cm.

The final current density is

σ2E2(∞) = 10⁻¹⁷ S/cm × 0.998 × 10⁶ V/cm ≈ 10 pA/cm².

Just after the charging pulse it is 1081 pA/cm², about 108 times larger. An early reading would badly overstate the steady leakage of this stack. Even after 5τ the current is still 17 pA/cm².

### (j) What does the interface charge do to the semiconductor, and what remains when the voltage is removed?

**Solution.** Write the field next to the semiconductor as

E2 = ε1(V + q d1/ε1)/D.

This is the field of an uncharged stack under the voltage V + ΔV, with

ΔV = q d1/ε1.

From E2(∞)/E2(0+) = 1 + ΔV/V, the final value in the example is

ΔV = 2.0 V × (1.863 − 1) = 1.73 V.

The charge follows from q∞ = ε1ΔV/d1. Since ε1 is σ1 times the own relaxation time, ε1 = 7.97 × 10⁻¹³ F/cm, and

q∞ = 7.97 × 10⁻¹³ × 1.726/(4.0 × 10⁻⁶) = 3.44 × 10⁻⁷ C/cm² = 0.344 μC/cm².

This is 2.1 × 10¹² elementary charges per cm². The interface must be able to hold that many.

The semiconductor responds to E2. Any given surface condition is therefore reached at a gate voltage lower by ΔV, provided that the measurement is much faster than τ, so that q stays fixed. In a transistor this appears as a threshold shift of −ΔV. The sign and size belong to this model. Real silicon carbide transistors under positive gate bias commonly shift the other way, because electrons are trapped in the oxide and near its interface with the semiconductor, and such trapping is not included here.

Now let the voltage across the dielectric be returned quickly to zero after a long hold. The charge q∞ is still present, and the field formulas with V = 0 give

E2 = q∞d1/D,  E1 = −q∞d2/D.

The first is E2(∞) − E2(0+) = 0.998 − 0.536 = 0.462 MV/cm. The second is −0.231 MV/cm, half as large because layer 1 is twice as thick. Both decay with the same τ, since the equation for q is unchanged except that its target is now zero.

### (k) What changes if the conductivity depends on the field?

**Solution.** Let the conduction currents be J1(E1) and J2(E2), each zero at zero field and increasing with field. Inside a layer,

∂ρ/∂t = −∂J_i/∂x = −(dJ_i/dE)(ρ/ε_i),

so a layer that starts neutral stays neutral, and the fields remain uniform. The initial division is unchanged, because it did not involve conduction. The charge balance becomes dq/dt = J1 − J2, and since E2 = (ε1V + q d1)/D,

dE2/dt = (d1/D)[J1(E1) − J2(E2)].

The end state satisfies J1(E1) = J2(E2). As E2 rises at fixed V, E1 falls, so J1 decreases and J2 increases. There is one crossing, and the fields move towards it. Conductivity still controls the end state if it is defined as J/E at the final fields. Low-field values may mislead.

Consider first conduction by short hops of length a = 1.0 nm:

J = σ(2kT/ea) sinh(eaE/2kT),

where e is the elementary charge and k is Boltzmann's constant. This tends to σE at low field. The final SiO2 field becomes 0.997 instead of 0.998 MV/cm, and 63 % of the change takes 147 s instead of 148.5 s. The end field is insensitive because

E2(∞) = V/(d2 + d1σ2/σ1),

and the second term in the bracket is only 0.2 % of the first. A moderate increase of σ2 hardly matters.

Consider next Poole–Frenkel emission, in which the field lowers the barrier around charged traps:

J = σE exp{[e³E/(π ε_opt)]^(1/2)/kT}.

Here ε_opt is the optical permittivity, taken as 3.0ε0 for Al2O3 and 2.1ε0 for SiO2, both rough. If both layers obeyed this law with the same low-field conductivities, conduction at the initial fields would be enhanced by 237 in Al2O3 and by 20520 in SiO2. The current ratio at the start would be

J1/J2 = 1000 × (237/20520) × (0.232/0.536) ≈ 5.

It exceeds 1, so the SiO2 field still rises, but only to 0.62 MV/cm. That is 38 % below the ohmic result. The 63 % time falls to 0.14 s, about a thousand times shorter. This case shows how sensitive the result is to the conduction law. It does not describe a good thermal oxide, which leaks far less than the 10⁻⁷ A/cm² that the law gives for the SiO2 at its initial field.

The factor 5 also marks a reversal. With everything else held fixed, a low-field conductivity ratio below about 1000/5 = 200 would make the SiO2 field fall under this law. The ohmic model would still predict a rise for any ratio above ε1/ε2 = 2.3. Measured current–field curves of the separate films are needed to decide which description applies.

### (l) How does the example compare with real devices, and what else was left out?

**Solution.** A silicon carbide power transistor may be driven with a gate voltage of roughly 15 to 20 V. The example, with 60 nm of dielectric and only 2.0 V across it, describes a low-bias leakage test. Real film conductivities vary by orders of magnitude with deposition and annealing, and τ varies with them. One assumption clearly open to doubt is ohmic conduction. As (k) showed, its failure could lower the final SiO2 field by 38 % and shorten the time a thousandfold.

The other effects, sized for the same stack, are as follows.

- **Barrier current.** Electrons can tunnel through the SiO2 barrier or be emitted over it. With a rough barrier of 2.7 eV, a simple upper estimate at the final field is 2 × 10⁻¹⁹ A/cm², or about 2 × 10⁻⁸ of the ohmic current. It lowers the whole barrier by the largest image-force amount, which overstates the current. With the full image force of a metal electrode the factor is about nine for the rough tunnelling mass of 0.42 electron masses used here (about eight for 0.5 and fourteen for 0.3), and it is larger for the weaker image force of a semiconductor. A barrier lower by 0.2 eV would raise the current about 180-fold, which still leaves it far below the ohmic value. So small a current cannot supply the ohmic current assumed in the SiO2. The model therefore needs another path for charge into the film, for example through defects. If the SiO2 carried only the barrier current, the limit σ2 → 0 in (g) would apply: its final field would be close to V/d2 = 1.00 MV/cm, and the steady leakage would be far below 10 pA/cm².
- **Breakdown.** The final SiO2 field is about a tenth of a rough breakdown field of 10 MV/cm. In the ohmic model fields scale with V, so 20 V would bring the SiO2 from 5.4 to about 10 MV/cm. The model cannot be trusted there, but it shows why the initial field alone is no safe basis for a rating when layer 2 has the longer ε/σ and the bias outlasts τ.
- **Semiconductor.** For 10¹⁶ donors per cm³, a classical calculation with Boltzmann statistics gives a band bending that grows from 0.224 to 0.271 V. At fixed gate voltage, V would then drift by about 2.4 %. These values are only approximate. The final surface electron density comes out as 0.36 of the effective density of states, which is high for Boltzmann statistics, and the electrons are held in a layer so thin that their wave nature matters. Including quantum confinement and Fermi statistics raises the final band bending by about 0.05 to 0.06 V and the drift to about 3.5 %; the values move by roughly 0.01 V and 0.2 percentage points with the effective masses chosen and with the penetration of the electrons into the oxide.
- **Temperature.** If both conductivities had an activation energy of 0.6 eV, τ at 298 K would be about 2500 times longer, or 103 h. The end fields would not change, because the conductivity ratio would stay the same.
- **Leads.** With 50 ohm and a gate area of 10⁻³ cm², the time constant for charging is about 5 ns. This is far below τ, so the initial dielectric division is well defined.

Trapping within the films, and contacts that block current, are outside the model and have not been sized. Further values are in the numerical output below.

Values computed for the example and the checks

```
Example: layer 1 Al2O3, layer 2 SiO2, on n-type 4H-SiC
thickness d1, d2: 40, 20 nm
relative permittivity 1, 2 (rough): 9.0, 3.9
conductivity 1, 2 (rough): 1.0e-14, 1.0e-17 S/cm
voltage across dielectric: 2.0 V; temperature: 448 K
own times eps/sig, layers 1, 2: 79.69, 34531 s
relaxation time tau: 148.5 s = 2.47 min
time for 90 % of the change: 342 s
initial E1, E2: 0.2321, 0.5357 MV/cm
final E1, E2: 0.000998, 0.9980 MV/cm
ratio E2/E1 initial, final: 2.308, 1000.0
SiO2 field growth factor: 1.863
initial voltage on layers 1, 2: 0.9286, 1.0714 V
final voltage on layers 1, 2: 0.00399, 1.99601 V
final interface charge: 0.3438 uC/cm2
same as elementary charges: 2.146e+12 per cm2
equivalent extra gate voltage: 1.726 V
current after charging pulse, final: 1080.7, 9.980 pA/cm2
t (s) | E1 (MV/cm) | E2 (MV/cm) | q (uC/cm2) | J (pA/cm2)
    0 | 0.2321 | 0.5357 | 0.0000 | 1080.68
   30 | 0.1898 | 0.6203 | 0.0629 | 884.77
  100 | 0.1189 | 0.7623 | 0.1685 | 555.89
  300 | 0.0316 | 0.9367 | 0.2983 | 151.90
 1000 | 0.0013 | 0.9975 | 0.3434 | 11.25
Neglected effects
hop length assumed: 1.0 nm
hopping law: final E2 0.9974 MV/cm, 63 % time 147.3 s
optical permittivity 1, 2 (rough): 3.0, 2.1
Poole-Frenkel factor at initial fields, layers 1, 2: 237, 20520
Poole-Frenkel in both: final E2 0.6195 MV/cm, 63 % time 0.144 s
barrier (rough): 2.7 eV; tunnelling mass (rough): 0.42 m_e
tunnelling plus emission current, final E2: 2.3e-19 A/cm2
ratio of that to final ohmic current: 2.3e-08
rough SiO2 breakdown field: 10 MV/cm
final E2 over breakdown field: 0.100
SiC donor density assumed: 1e+16 per cm3
SiC band bending initial, final: 0.224, 0.271 V
drift of band bending over V: 2.4 %
surface electron density over Nc, final: 0.36
activation energy assumed, both layers: 0.6 eV
tau at 298 K: 103 h (factor 2497)
lead resistance, gate area assumed: 50 ohm, 1e-03 cm2
lead charging time: 4.62 ns
```
